NOISE PARAMETERS OF THE INTRINSIC MOSFET

Student: The gate of a MOSFET is an insulator. Why should I need anything beyond the drain noise current to find the minimum noise figure?

Lecturer: Channel potential fluctuations drive a displacement current through the gate capacitance, so the same thermal agitation appears at both terminals. Let me fix the premises first.

1. The source terminal is common. Small-signal currents are counted positive into the gate and into the drain, phasors vary as exp(+jωt), and spectral densities are one-sided.
2. The intrinsic device has input admittance jωC_gs and transconductance g_m, each taken to lowest order in ω. Gate-drain capacitance, gate resistance, substrate noise and flicker noise are set to zero.
3. With both ports short-circuited for signals, the device delivers noise currents i_g and i_d, with densities
   S_d = 4kT γ g_d0
   S_g = 4kT δ ω²C_gs²/(5 g_d0)
   S_gd = ⟨i_g i_d*⟩ = j|c| √(S_g S_d), with |c| < 1.
   Here g_d0 is the channel conductance at zero drain-source voltage and the same gate voltage.
4. The signal source has admittance Y_s = G_s + jB_s with G_s > 0. It is at the same temperature T, so its noise current i_s has density 4kT G_s and is uncorrelated with the device noise.

I also write α = g_m/g_d0 and ω_T = g_m/C_gs.

Student: Premise 3 looks like the answer in disguise. Where do the 5 and the j come from?

Lecturer: The 5 is a normalisation that defines δ. The j is a premise for a general device, and I'll derive it for a long channel after the circuit part. Start at the gate node. The source supplies i_s, and the device takes jωC_gs v + i_g, where v is the gate voltage:

   (Y_s + jωC_gs) v = i_s − i_g.

The short-circuit drain current is g_m v + i_d. Substituting v gives

   i_out = [g_m/(Y_s + jωC_gs)] · [i_s − i_g + (Y_s + jωC_gs) i_d/g_m].

Student: But a real load isn't a short circuit.

Lecturer: A linear load changes the output due to i_s, i_g and i_d by one common factor, since all three act through the same short-circuit drain current. The noise factor F is the total output noise density divided by the part caused by i_s, so that factor cancels. I count no noise from the load. Then

   F = 1 + ⟨|i_g − Y i_d/g_m|²⟩/(4kT G_s), with Y = Y_s + jωC_gs = G_s + jX and X = B_s + ωC_gs.

Student: Now you expand the square. Show me the sign of the cross term.

Lecturer: The cross term is −(2/g_m) Re(Y* S_gd). Because Y* j = (G_s − jX) j = X + jG_s, its real part is X. Hence

   ⟨|i_g − Y i_d/g_m|²⟩ = S_g + (G_s² + X²) S_d/g_m² − 2X |c| √(S_g S_d)/g_m.

Dividing by 4kT and inserting premise 3, I define

   R_n = γ g_d0/g_m²
   b = δ ω²C_gs²/(5 g_d0)

and use √(S_g S_d)/(4kT) = ωC_gs √(γδ/5). The temperature has cancelled:

   F = 1 + [R_n (G_s² + X²) − 2X |c| ωC_gs √(γδ/5)/g_m + b]/G_s.

Student: What if I count i_g out of the gate instead?

Lecturer: Then S_gd changes sign, and so does i_g in the node equation. The cross term contains the product of those two signs, so F is unchanged.

Student: Fine. Minimise it.

Lecturer: Complete the square in X. The centre is

   X₀ = |c| ωC_gs √(γδ/5)/(g_m R_n) = α|c| ωC_gs √(δ/(5γ)),

where the second form uses 1/(g_m R_n) = g_m/(γ g_d0) = α/γ. Next,

   b/R_n = α² ω²C_gs² δ/(5γ), so X₀² = |c|² b/R_n.

What remains of b after the square is completed is b − R_n X₀² = b(1 − |c|²). Call this R_n G₀², with

   G₀ = α ωC_gs √(δ(1 − |c|²)/(5γ)).

Thus

   F = 1 + (R_n/G_s) [G_s² + G₀² + (X − X₀)²].

Finally, G_s² + G₀² = (G_s − G₀)² + 2G_s G₀, which gives

   F = 1 + 2R_n G₀ + (R_n/G_s) [(G_s − G₀)² + (X − X₀)²].

Since R_n and G_s are positive, the last term cannot be negative, and it vanishes at G_s = G₀ and X = X₀. With B_s = X − ωC_gs, the noise parameters are

   R_n = γ g_d0/g_m²
   G_opt = α ωC_gs √(δ(1 − |c|²)/(5γ))
   B_opt = −ωC_gs [1 − α|c| √(δ/(5γ))]
   F_min = 1 + 2R_n G_opt.

Student: That last line still contains g_d0 in two places. Where is ω_T?

Lecturer: Multiply it out. Since α g_d0/g_m² = 1/g_m,

   R_n G_opt = (γ/g_m) ωC_gs √(δ(1 − |c|²)/(5γ)) = (ω/ω_T) √(γδ(1 − |c|²)/5).

Therefore

   F_min = 1 + (2/√5)(ω/ω_T) √(γδ(1 − |c|²)),

and for any source

   F = F_min + (R_n/G_s) |Y_s − Y_opt|², with Y_opt = G_opt + jB_opt.

At fixed ω_T, γ, δ and |c|, the ratio α drops out of F_min. It remains in Y_opt.

Student: I don't believe the low-frequency limit. F_min goes to 1 as ω goes to zero, yet the drain noise is still there.

Lecturer: The optimum source changes along the way: G_opt is proportional to ω, so the source approaches an open circuit. Hold a purely conductive source G_s fixed instead. At ω → 0 both b and X vanish, and F → 1 + R_n G_s. The drain noise is visible there.

Student: Then a simpler recipe: resonate C_gs away with an inductor and choose G_s. Isn't that the optimum?

Lecturer: Resonance means B_s = −ωC_gs, so X = 0 and the cross term disappears. What is left is F = 1 + R_n G_s + b/G_s. Its minimum lies at G_s = √(b/R_n) and equals

   F_res = 1 + 2√(R_n b) = 1 + (2/√5)(ω/ω_T) √(γδ).

The excess over 1 is larger than the optimum by the factor 1/√(1 − |c|²). A source detuned by X₀ uses the correlation to cancel part of the noise.

Student: You owe me the j, and a reason to believe a positive |c| with your current directions.

Lecturer: Take a long n-channel at the edge of saturation, with uniform mobility μ, gate capacitance C_ox per area, width W and length L. Let the mobile charge per area be C_ox(V_ov − V), where V_ov is the gate overdrive and V(x) the channel potential, from V = 0 at the source to V = V_ov at the drain. With g = μWC_ox(V_ov − V), drift gives

   I = g dV/dx.

Integration yields V_ov − V = V_ov u, where u = √(1 − s) and s = x/L. So g = g₀u with g₀ = μWC_ox V_ov, and I = g₀V_ov/(2L). Differentiating I with respect to V_ov gives g_m = g₀/L. At zero drain voltage the channel conductance is also g₀/L, hence α = 1. The mobile charge has magnitude WLC_ox V_ov ∫₀¹ u ds = (2/3)WLC_ox V_ov, so C_gs = (2/3)WLC_ox.

Student: And the noise?

Lecturer: Assume each slice dx is in local thermal equilibrium at T. By Nyquist's theorem its conductance g/dx carries a noise current h of density 4kT g/dx, independent from slice to slice. Count h from drain to source, like I. To lowest order in ω the current is the same along the channel, and the potential fluctuation v obeys

   i_d = d(g v)/dx + h.

The derivative acts on the product because g itself depends on V. Both ends are grounded for signals, so g v vanishes there, and integration gives i_d = (1/L)∫h dx. Then

   S_d = (4kT/L²) ∫g dx = 4kT g_d0 ∫₀¹ u ds = 4kT g_d0 · 2/3,

so γ = 2/3.

Student: Now the gate.

Lecturer: With the gate grounded for signals, the current into it is i_g = −jωWC_ox ∫v dx. Integrating the equation for v from the source, g v = i_d x − ∫₀ˣ h dx′. Divide by g, integrate over x and exchange the order of integration:

   ∫v dx = ∫h(x′) K(x′) dx′, K(x′) = (1/L)∫₀ᴸ (x/g) dx − ∫ₓ′ᴸ dx/g.

With ds = −2u du, the first integral contributes (L/g₀)∫₀¹ 2(1 − u²) du = (4/3)L/g₀, and the second is 2u′L/g₀, where u′ is u at x′. So K = (L/g₀)(4/3 − 2u′). The slice noise then gives

   S_g = 4kT [ω²(WLC_ox)²/g_d0] ∫₀¹ 2u²(4/3 − 2u)² du = 4kT (4/15) ω²C_gs²/g_d0,
   S_gd = −4kT jωWLC_ox ∫₀¹ 2u²(4/3 − 2u) du = +4kT jωC_gs/6.

The first line means δ/5 = 4/15, so δ = 4/3. In the second, the integral is −1/9, which makes the correlation +j. Its magnitude follows from

   |c|² = (1/6)²/[(2/3)(4/15)] = 5/32.

Student: So the sign is set by the channel being more conductive near the source?

Lecturer: Yes. K is negative near the source, where u′ is close to 1, and positive near the drain. Weighting by g favours the source end enough to make the integral negative. Now insert the coefficients: γδ(1 − |c|²) = (8/9)(27/32) = 3/4, and

   F_min = 1 + √(3/5) ω/ω_T (long channel).

Also |c|√(δ/(5γ)) = 1/4, so B_opt = −(3/4)ωC_gs.

Student: My device is a silicon nMOSFET with a 0.18 µm channel at 5 GHz, and I'm told γ = 1. May I use √(3/5)?

Lecturer: No, because that coefficient used γ = 2/3. Use the general formulas, whose derivation needed premises 1 to 4 and not the long-channel profile. For a model device I assume δ = 2, |c| = 0.4, α = 0.8, g_m = 40 mS, W = 100 µm and C_ox = 0.0085 F/m². I also assume that C_gs = (2/3)WLC_ox holds for it. Then:

   C_gs = 1.02 × 10⁻¹³ F
   ωC_gs = 3.20 mS
   ω_T/(2π) = 62.4 GHz
   ω/ω_T = 0.0801
   R_n = 31.2 Ω
   G_opt = 1.49 mS
   B_opt = −2.56 mS
   F_min = 1.093, a minimum noise figure 10 log₁₀ F_min = 0.386 dB.

Student: And if I connect a 50 Ω source straight to the gate?

Lecturer: Then G_s = 20.0 mS and B_s = 0. The quadratic term raises the noise factor to F = 1.639, or 2.14 dB. Your source conductance is above G_opt, and the susceptance is missing. Resonating C_gs and then choosing the best G_s would give F_res = 1.101. The lower value F_min requires both parts of Y_opt.